# Remote scattering in a Fang–Howard subband: the form factor

## The problem

A silicon channel fills the half-space $z>0$, with an oxide at $z<0$. Electrons of charge $-e$ move freely along the interface and occupy the lowest subband. Their states, normalized on an area $A$, are

$$\psi_{\mathbf k}(\mathbf r,z)=\frac{e^{i\mathbf k\cdot\mathbf r}}{\sqrt A}\,\chi(z),\qquad \chi(z)=\sqrt{\frac{b^3}{2}}\;z\,e^{-bz/2}\quad(z>0),$$

where $\mathbf r$ is the position in the plane. This is the Fang–Howard envelope; it vanishes at $z=0$, so the oxide is treated as a hard wall. An electron is scattered from $\mathbf k$ to $\mathbf k'$ by an electric potential $\varphi(\mathbf r,z)$ whose sources all lie in $z\le 0$. They may be a fixed charge in the oxide or the polarization charge of an oxide phonon. Let $\mathbf q=\mathbf k'-\mathbf k$ and $q=|\mathbf q|>0$. Leave out screening by the channel electrons at first.

1. Write the matrix element as an integral over $z$ alone.
2. Find how the potential depends on $z$ in the channel.
3. By what factor does the matrix element differ from that of electrons lying in a sheet at $z=0$? What factor enters the scattering rate?
4. Examine the factor for $q\ll b$ and $q\gg b$, and compare it with the potential taken at the mean distance of the electrons.
5. Evaluate it for $b=1.8\ \mathrm{nm^{-1}}$ and $q=0.5\ \mathrm{nm^{-1}}$. Find the matrix element for one charge $e$ in thick SiO₂, at depth $d=1$ nm behind the interface. The relative permittivities are $\varepsilon_{ox}=3.9$ and $\varepsilon_s=11.7$.

## Hints

- **Part 1.** The plane waves pick out one lateral Fourier component of the potential.
- **Part 2.** The channel contains no source charge. Which equation does the potential obey there, and which solution stays finite?
- **Part 3.** Two exponentials multiply to one. You need $\int_0^\infty z^2e^{-az}dz$. Decide whether squaring comes before or after averaging.
- **Part 4.** A convex curve lies above its tangents.
- **Part 5.** At the interface, $\varphi$ and $\varepsilon\,\partial\varphi/\partial z$ are continuous.

## Full solution

### 1. Reduction to one dimension

The potential energy is $-e\varphi$. Define $\varphi_q(z)=\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}\varphi(\mathbf r,z)$. The product of the plane waves is $e^{-i(\mathbf k'-\mathbf k)\cdot\mathbf r}/A$, so

$$M=\langle\mathbf k'|(-e\varphi)|\mathbf k\rangle=-\frac{e}{A}\int_0^\infty \rho(z)\,\varphi_q(z)\,dz,\qquad \rho=\chi^2=\frac{b^3}{2}z^2e^{-bz}.$$

### 2. Decay of the potential

In a uniform channel without source charge, $\nabla^2\varphi=0$. Each in-plane derivative becomes a factor $iq_x$ or $iq_y$ under the Fourier transform, hence

$$\frac{d^2\varphi_q}{dz^2}=q^2\varphi_q,\qquad \varphi_q=C e^{-qz}+C'e^{qz}.$$

The second term grows without bound, so $C'=0$ and $\varphi_q(z)=\varphi_q(0)\,e^{-qz}$. A potential that varies quickly along the interface therefore dies out quickly away from it.

Nothing here depends on what the source is. For a phonon the argument holds in the quasi-static limit, where retardation is neglected. The vibration amplitude and the phonon occupation enter $\varphi_q(0)$, not the decay.

### 3. The average

Let $I_n=\int_0^\infty z^ne^{-az}dz$ with $a>0$. Integration by parts gives $I_n=(n/a)I_{n-1}$, because the boundary term vanishes for $n\ge1$. With $I_0=1/a$ this yields

$$I_2=\frac{2}{a^3},\qquad I_3=\frac{6}{a^4}.$$

For $a=b$, the norm is $(b^3/2)(2/b^3)=1$ and the mean distance is $\langle z\rangle=(b^3/2)(6/b^4)=3/b$. The decaying potential merely replaces $b$ by $b+q$ in the exponent:

$$F(q)=\int_0^\infty\rho\,e^{-qz}dz=\frac{b^3}{2}\int_0^\infty z^2e^{-(b+q)z}dz=\frac{b^3}{2}\,\frac{2}{(b+q)^3}=\left(\frac{b}{b+q}\right)^3 .$$

Electrons in a sheet at $z=0$ would have $M_0=-e\varphi_q(0)/A$. Therefore

$$M=M_0\left(\frac{b}{b+q}\right)^3 .$$

The cube comes from the factor $z^2$ in the density, since $\int z^2e^{-az}dz\propto a^{-3}$.

The golden-rule rate contains $|M|^2$ and so acquires $F^2=[b/(b+q)]^6$. The average is taken first, because the whole envelope contributes to one amplitude. Averaging the squared potential would instead give $\langle e^{-2qz}\rangle=[b/(b+2q)]^3$. This is larger than $F^2$, since the difference is the variance of $e^{-qz}$.

**Where this fails.** Suppose the charge lies inside the channel, at $z=s>0$. Its direct potential is proportional to $e^{-q|z-s|}$, which has a maximum at $s$ instead of decaying from the wall. For $s=1$ nm and the numbers of part 5, the average of the total potential, including the part reflected at the oxide, is 0.93 of its interface value, whereas $F$ is 0.48. Ionized dopants in the channel therefore need a separate average.

### 4. Limits and the mean distance

For $q\ll b$, expansion gives

$$F=\left(1+\frac qb\right)^{-3}\simeq1-\frac{3q}{b}=1-q\langle z\rangle .$$

A long-wavelength potential sees just the mean distance. For $q\gg b$, $F\simeq(b/q)^3$. The potential then reaches only a depth of order $1/q$, where $\rho\simeq b^3z^2/2$. The power law thus depends on the envelope vanishing linearly at the wall, and it is sensitive to penetration into the oxide.

For the comparison at general $q$, write $\bar z=\langle z\rangle$. The tangent to the convex function $e^{-qz}$ at $\bar z$ gives

$$e^{-qz}\ge e^{-q\bar z}\,[1-q(z-\bar z)].$$

The linear term averages to zero, so $F>e^{-3q/b}$. The inequality is strict because the density has a finite width. Electrons nearer the wall gain more potential than those farther away lose.

### 5. Numbers

The mean distance is $3/1.8=1.67$ nm, and

$$F=\left(\frac{1.8}{2.3}\right)^3=(0.7826)^3=0.479,\qquad F^2=0.230 .$$

The finite distance of the electrons lowers the rate at this $q$ by a factor $1/F^2=4.35$. The potential at the mean distance would give 0.435 in place of $F$, and $\langle e^{-2qz}\rangle$ would give 0.266 in place of $F^2$.

For the fixed charge, the Fourier component in the oxide is a direct part plus a reflected part:

$$\varphi_q=\frac{e}{2\varepsilon_0\varepsilon_{ox}q}e^{-q|z+d|}+Be^{qz}\quad(z<0),\qquad \varphi_q=Ce^{-qz}\quad(z>0).$$

The direct amplitude follows from Gauss's law: the slope jumps by $-2q$ times the amplitude at $z=-d$, and this jump must equal $-e/(\varepsilon_0\varepsilon_{ox})$. Let $S=e\,e^{-qd}/(2\varepsilon_0\varepsilon_{ox}q)$ be the direct part at $z=0$. The two interface conditions are

$$S+B=C,\qquad \varepsilon_{ox}(-S+B)=-\varepsilon_sC .$$

Inserting $B=C-S$ in the second gives $(\varepsilon_{ox}+\varepsilon_s)C=2\varepsilon_{ox}S$, so

$$C=\frac{e\,e^{-qd}}{\varepsilon_0(\varepsilon_{ox}+\varepsilon_s)q},\qquad A|M|=eC\,F=\frac{e^2e^{-qd}}{\varepsilon_0(\varepsilon_{ox}+\varepsilon_s)q}\left(\frac{b}{b+q}\right)^3 .$$

With $e^{-qd}=0.607$ and $\varepsilon_{ox}+\varepsilon_s=15.6$, the sheet value is $eC=1.407\ \mathrm{eV\,nm^2}$. Hence $A|M|=1.407\times0.479=0.674\ \mathrm{eV\,nm^2}$.

**From one $q$ to a relaxation rate.** In elastic scattering through an angle $\theta$, $q=2k\sin(\theta/2)$. The momentum-relaxation rate weights $|M|^2$ by $1-\cos\theta=2\sin^2(\theta/2)=q^2/(2k^2)$. This cancels the $1/q^2$ in $|M|^2$, and the rate with $F$ divided by the rate without it is

$$\frac{\int_0^\pi e^{-2qd}F^2(q)\,d\theta}{\int_0^\pi e^{-2qd}\,d\theta}=0.43 .$$

This value is for an electron of kinetic energy $k_BT=25.9$ meV at 300 K with in-plane mass $0.19\,m_e$, for which $k=0.359\ \mathrm{nm^{-1}}$. The chosen $q=0.5\ \mathrm{nm^{-1}}$ is close to right-angle scattering, where $q=0.508\ \mathrm{nm^{-1}}$.

### The model beside a real transistor

The parameters are rough values for a (100) silicon inversion layer with $N_s=5\times10^{12}\ \mathrm{cm^{-2}}$ electrons and $10^{12}\ \mathrm{cm^{-2}}$ depletion charges. The estimated oxide field, 2.8 MV/cm, is below a rough breakdown field of 10 MV/cm. A high-k gate stack breaks the assumption of thick SiO₂. With the charge at the boundary between 1 nm of SiO₂ and 2 nm of HfO₂ (relative permittivity 20) under a metal gate, the unscreened interface potential at $q=0.5\ \mathrm{nm^{-1}}$ falls to 0.30 of the thick-oxide value. $F$ is unchanged, because the channel is still free of sources. A self-consistent one-subband Hartree calculation gives $F=0.493$, 2.9% above the Fang–Howard value. It omits the image force, which alone would lower $F$ by about 4%, and exchange-correlation, which in a local approximation alone would raise it by about 3%; the two largely cancel. Allowing penetration through a 3.1 eV barrier with an oxide mass of $0.5\,m_e$, with the channel potential held fixed at its hard-wall form, raises this to 0.524, a further 6.3% relative to the hard-wall result. If the potential is allowed to readjust to the shifted electrons, the rise is smaller, about 4.5%, with $F\simeq0.515$. Both figures depend on the oxide mass: between $0.3\,m_e$ and $0.9\,m_e$ the readjusted rise runs from about 3.5% to 6%. Another restriction is the single subband: in the same Hartree potential, only about half the electrons occupy the lowest subband at 300 K. With all subbands filled self-consistently behind a hard wall, the share is about 60% and $F$ of the lowest subband is about 0.52, against about 0.29 for the lowest subband of the other four valleys. The others have different envelopes, so this $F$ alone does not determine a mobility.

## Variation 1: screening by the channel electrons

*Does screening change the factor?* Let only the lowest subband respond, so that the induced density keeps the shape $\rho(z)$. Let $U$ be the potential energy averaged over $\rho$. The induced sheet density is $\delta n=-\Pi U$, and $U=U_{ext}+v\,\delta n$, where $v(q)$ is the averaged electron–electron interaction. Thus

$$U=\frac{U_{ext}}{\varepsilon(q)},\qquad \varepsilon(q)=1+\Pi v(q).$$

The external part $U_{ext}$ still contains $F$, so the factor survives and the matrix element is divided by $\varepsilon(q)$.

To find $v$, place a charge at $z'>0$. Its potential in the channel is proportional to $e^{-q|z-z'|}+r\,e^{-q(z+z')}$. Matching to a decaying solution in the oxide requires $\varepsilon_s(1-r)=\varepsilon_{ox}(1+r)$, so $r=(\varepsilon_s-\varepsilon_{ox})/(\varepsilon_s+\varepsilon_{ox})$. The reflected part averages to $rF^2$. For the direct part, take twice the region $z>z'$ and set $a=b+q$. The integral over $z$ leaves

$$J=\frac{b^6}{2}\int_0^\infty z'^2e^{-2bz'}\left(\frac{z'^2}{a}+\frac{2z'}{a^2}+\frac{2}{a^3}\right)dz'
=\frac{3b}{8a}+\frac{3b^2}{8a^2}+\frac{b^3}{4a^3}.$$

With $x=q/b$ this is $J=F(8+9x+3x^2)/8$, and

$$v=\frac{e^2}{2\varepsilon_0\varepsilon_sq}\,(J+rF^2).$$

For $\Pi$, use the long-wavelength response $dN_s/d\mu$, an estimate at finite $q$. A single subband with constant density of states $D$ has $N_s=Dk_BT\ln(1+e^{\mu/k_BT})$, with $\mu$ measured from its edge. Differentiating and eliminating $\mu$ gives $\Pi=D[1-e^{-N_s/(Dk_BT)}]$.

For all electrons in this subband, with two spins and two valleys, $\Pi=1.118\ \mathrm{eV^{-1}nm^{-2}}$. With thick oxide, $v=1.172\ \mathrm{eV\,nm^2}$ at $q=0.5\ \mathrm{nm^{-1}}$. Then $\varepsilon=1+1.118\times1.172=2.31$, and $A|M|$ falls from 0.674 to $0.292\ \mathrm{eV\,nm^2}$. The finite-temperature Lindhard response at this $q$ is about 10% smaller than the long-wavelength one and would give $0.310\ \mathrm{eV\,nm^2}$.

The relaxation-rate ratio also changes, from 0.43 to 0.22, with the same $\varepsilon(q)$ kept in both rates. Since $v\propto1/q$ at small $q$, screening suppresses small-angle scattering most. The remaining weight lies at larger $q$, where $F$ is smaller.

## Variation 2: absorption of a remote phonon

*Which values of $F$ matter when an electron of energy $k_BT$ absorbs a phonon of about 20 meV from a high-k oxide?* This is a rough energy for a soft mode of HfO₂; the interface modes of SiO₂ lie higher, near 60 meV and above. Energy conservation gives

$$k'=k\sqrt{1+\frac{\hbar\omega}{k_BT}}=0.359\sqrt{1+\frac{20}{25.85}}=0.478\ \mathrm{nm^{-1}} .$$

From $q^2=k^2+k'^2-2kk'\cos\theta$, the transfer runs from $k'-k=0.119$ to $k'+k=0.837\ \mathrm{nm^{-1}}$. Over this range $F$ falls from 0.825 to 0.318. Unlike elastic scattering, absorption cannot reach $q=0$, so even forward scattering is reduced. The full rate also needs $\varphi_q(0)$ for the particular phonon mode, which depends on the gate stack.

The numerical output lists most of the values used here.

## Values computed for the example and the checks

```
Fang-Howard b = 1.80 1/nm; mean distance 3/b = 1.667 nm
wavevector transfer q = 0.50 1/nm; charge depth d = 1.0 nm
relative permittivity: Si 11.7, SiO2 3.9, HfO2 20.0
temperature = 300 K; kT = 25.85 meV
masses / m_e: long 0.916, transverse 0.19, oxide 0.5
N_s = 5.0e+12 1/cm2; N_depletion = 1.0e+12 1/cm2
b/(b+q) = 0.7826
form factor F = 0.4793
rate factor F^2 = 0.2298; 1/F^2 = 4.35
wrong: exp(-3q/b) = 0.4346 in place of F
wrong: average of exp(-2qz) = 0.2657 in place of F^2
oxide decay exp(-qd) = 0.6065
A|M| for electron sheet at z=0 = 1.4071 eV nm2
A|M| with F, unscreened = 0.6745 eV nm2
source at z=+1 nm: average/interface potential = 0.930
k at energy kT = 0.3591 1/nm; largest elastic q = 0.7181 1/nm
q for right-angle scattering = 0.5078 1/nm
relaxation rate with F / without F, unscreened = 0.4298
relaxation rate with F / without F, screened = 0.2163
phonon energy = 20 meV; k after = 0.4782 1/nm
phonon absorption: q from 0.1191 to 0.8372 1/nm
F at these ends = 0.8251 and 0.3180
density of states D = 1.5874 1/(eV nm2)
polarizability Pi = 1.1180 1/(eV nm2)
electron interaction v(q) = 1.1721 eV nm2
dielectric function at q = 2.310
A|M| with F, screened = 0.2919 eV nm2
HfO2 thickness = 2.0 nm, then metal gate
stack / thick-oxide interface potential = 0.2995
self-consistent mean distance = 1.544 nm
self-consistent F = 0.4931; change +2.9 %
F from b matched to that mean distance = 0.5030
oxide barrier = 3.1 eV; probability in oxide = 7.33e-04
F with penetration = 0.5243; change +6.3 %
second subband above first = 52.9 meV
other valleys above first = 52.8 meV
share of electrons in lowest subband = 49.3 %
chemical potential above first, one subband = 22.4 meV
chemical potential above first, all = -5.0 meV
interface field: Si 0.93 MV/cm, SiO2 2.78 MV/cm
```
